# Thinner ALD Cycles at Higher Temperature Without Fewer Metal Atoms

## What dimensions allow

In atomic layer deposition (ALD) a film grows by repeated cycles of self-limiting surface reactions. Let $h$ be the thickness added per cycle, $s$ the net number of metal atoms retained per unit substrate area per cycle, and $n$ the number of metal atoms per unit volume of the finished film. Suppose that $h$ depends on $s$ and $n$ alone, through a power law

$$h=C\,s^{a}n^{b},$$

with $C$ a pure number. Lengths give one condition. Since $s$ scales as length$^{-2}$ and $n$ as length$^{-3}$,

$$1=-2a-3b .$$

A second condition comes from a symmetry. We may count atoms singly or in pairs. Counting in pairs halves both $s$ and $n$, but it cannot change a thickness. Hence $(1/2)^{a+b}=1$, so $b=-a$. Inserting this in the first condition gives $1=-2a+3a=a$, and therefore $b=-1$:

$$h=C\,\frac{s}{n}.$$

The symmetry is needed. Lengths alone would permit an extra factor depending on $s^3/n^2$, which has no length dimension. Counting in pairs changes that combination by a factor $(1/2)^3/(1/2)^2=1/2$, and counting in groups of any size $k$ changes it by $1/k$, so the thickness cannot depend on it.

The constant follows from one slab. A slab of area $A$ and thickness $h$ contains $nAh$ metal atoms. If one cycle supplied them, their number is also $sA$. Thus $nAh=sA$ and $C=1$.

Thickness per cycle is therefore a ratio of two quantities. A lower value at higher temperature may come from a smaller numerator, a larger denominator, or both. The inference "thinner, hence fewer metal atoms" needs the further premise that $n$ did not rise enough to account for the thinning.

## A counter-example: two alumina films

Consider amorphous alumina grown from trimethylaluminium and water at 100 °C and at 200 °C. Such films contain some hydrogen, mainly as hydroxyl, and less of it when grown hotter. Let $x$ be the number of hydrogen atoms per aluminium atom. Charge balance with Al$^{3+}$, H$^{+}$ and O$^{2-}$ requires $3+x=2y$, where $y$ is the number of oxygen atoms per aluminium. So $y=1.5+x/2$, and the film is AlO$_{1.5+x/2}$H$_x$.

The parameters are rough typical values:

- cool film: mass density $\rho_1=2.7$ g/cm³, $x_1=0.30$;
- hot film: mass density $\rho_2=3.1$ g/cm³, $x_2=0.05$.

The uptake is set to $s=3.5$ Al/nm² per cycle in both processes. This equality is a choice made to isolate densification, not a measured property of the process.

The film mass per mole of aluminium is

$$M=M_{\rm Al}+\left(1.5+\frac{x}{2}\right)M_{\rm O}+xM_{\rm H}.$$

With atomic masses 26.982, 15.999 and 1.008 g/mol,

$$M_1=26.982+1.65(15.999)+0.30(1.008)=53.68\ \text{g/mol},$$

$$M_2=26.982+1.525(15.999)+0.05(1.008)=51.43\ \text{g/mol}.$$

A volume $V$ has mass $\rho V$ and so contains $\rho V/M$ moles of aluminium. Multiplying by Avogadro's constant $N_{\rm A}$ and dividing by $V$ gives

$$n=\frac{\rho N_{\rm A}}{M}.$$

Since 1 cm³ is $10^{21}$ nm³,

$$n_1=\frac{2.7\,(6.022\times10^{23})}{53.68\times10^{21}}=30.29\ \text{nm}^{-3},$$

$$n_2=\frac{3.1\,(6.022\times10^{23})}{51.43\times10^{21}}=36.30\ \text{nm}^{-3}.$$

The thicknesses per cycle are then

$$h_1=\frac{3.5}{30.29}=0.1156\ \text{nm},\qquad h_2=\frac{3.5}{36.30}=0.0964\ \text{nm}.$$

The hot process adds 16.6% less thickness per cycle, relative to the cool one, with the same number of aluminium atoms. The size of this fall is set by the rough inputs: moving each density by 0.1 g/cm³, to 2.8 and 3.0 or to 2.6 and 3.2, gives 10.6% or 22.2%. After 1000 cycles the films are 115.6 nm and 96.4 nm thick, yet each holds 3500 aluminium atoms above every square nanometre of substrate.

Now make the faulty inference explicit. Someone who keeps the cool film's metal density while reading the hot film's thickness obtains

$$s_{\rm false}=n_1h_2=30.29\times0.0964=2.92\ \text{Al/nm}^2.$$

The missing 0.58 Al/nm² per cycle did not fail to adsorb. It appears because the wrong density was used to turn a length into a number of atoms.

The conversion from mass density to metal density can be checked on crystalline alumina, corundum. Its hexagonal cell has edges of roughly $a=0.476$ nm and $c=1.299$ nm and holds 12 aluminium atoms. The cell volume is $(\sqrt3/2)a^2c$, which gives 47.08 Al/nm³. A rough weighed density of 3.98 g/cm³, with $x=0$, gives 47.01 Al/nm³. The two routes agree, and both amorphous films are well below the crystal, as their lower mass densities suggest.

## The general statement and its proof

**Statement.** In steady growth of a laterally uniform film on a flat substrate, with constant net uptake $s$ per cycle and a settled interior metal density $n$, the slope of thickness against cycle number is $h=s/n$. For two processes 1 and 2,

$$\ln\frac{h_2}{h_1}=\ln\frac{s_2}{s_1}-\ln\frac{n_2}{n_1}.$$

A fall in thickness per cycle means $s_2/s_1<n_2/n_1$. It does not by itself mean $s_2<s_1$.

**Proof.** Let $H(N)$ be the thickness after $N$ cycles and $\Gamma(N)$ the number of metal atoms per unit area in the whole film. Near the substrate and near the growing surface the density may differ from its interior value. In steady growth these two zones keep their shape while the interior between them lengthens. Their excess or deficit of atoms is therefore a constant $c$, and

$$\Gamma(N)=nH(N)+c .$$

Subtract this equation at $N_1$ from the same equation at a later $N_2$. The constant cancels:

$$\Gamma(N_2)-\Gamma(N_1)=n\,[H(N_2)-H(N_1)].$$

By the definition of net uptake the left side is $s(N_2-N_1)$. By the definition of $h$ as a slope, the bracket is $h(N_2-N_1)$. Dividing by $N_2-N_1$ gives $s=nh$. Writing this for both processes, dividing, and taking logarithms gives the second formula. Because $s_2/s_1=(h_2/h_1)(n_2/n_1)$, the condition $h_2<h_1$ is the same as $s_2/s_1<n_2/n_1$. This completes the proof.

Two limits show what a thickness measurement can tell. If $n_2=n_1$, then $h_2/h_1=s_2/s_1$, and thickness is a faithful measure of relative uptake. If $s_2=s_1$, then $h_2/h_1=n_1/n_2$, and the same measurement reports density and says nothing about uptake.

A stronger counter-example has uptake and density both rising. Whenever

$$1<\frac{s_2}{s_1}<\frac{n_2}{n_1},$$

the hot process deposits more metal and still gives less thickness. For the two alumina films, $n_2/n_1-1=19.8\%$. Any rise in uptake smaller than this is hidden behind a fall in thickness. A rise of 10%, for instance, gives

$$h_2=\frac{1.10\times3.5}{36.30}=0.1061\ \text{nm},$$

which is still below 0.1156 nm.

## Which density matters

The density in $h=s/n$ is a number density of metal, not a mass density. Inserting $n=\rho N_{\rm A}/M$ in the logarithmic formula gives

$$\ln\frac{h_2}{h_1}=\ln\frac{s_2}{s_1}-\ln\frac{\rho_2}{\rho_1}+\ln\frac{M_2}{M_1}.$$

The last term enters with a plus sign, whatever its own value, because $M$ stands in the denominator of $n$, and $n$ in the denominator of $h$. In the example the uptake term is zero and the other two are

$$-\ln\frac{3.1}{2.7}=-0.1382,\qquad \ln\frac{51.43}{53.68}=-0.0429.$$

Their sum, $-0.1810$ before the terms are rounded, is the logarithm of the thickness ratio. About a quarter of the change would be missed by comparing mass densities alone. The hot film has more mass per volume, and a larger share of that mass is aluminium.

The two terms can also cancel. Imagine that hydroxyl leaves a film as water and that the solid does not shrink, so that empty space remains. The mass then falls in proportion to $M$ at fixed volume: $\rho_2/\rho_1=M_2/M_1$. The metal density and the thickness are unchanged. Loss of hydroxyl thins a film when the network closes up behind it, not merely because mass has left.

The same distinction affects weighing. The mass of finished film added per unit area per cycle is

$$\mu=\frac{sM}{N_{\rm A}}.$$

With $s=3.5\times10^{14}$ cm$^{-2}$ this is 31.20 ng/cm² for the cool film and 29.89 ng/cm² for the hot one, a fall of 4.2%. No aluminium was lost. The difference is oxygen and hydrogen that the hot film does not retain. A mass reading is much closer to the metal count than the thickness is in this example, but it too needs the composition.

## Densification as a cause in a growth model

In the alumina example the densities were put in. A simple lattice model shows the same effect with a density that results from growth. Particles fall one at a time onto randomly chosen columns of a row of 400, joined end to end. With probability $q$ a particle settles on top of its own column. Otherwise it sticks at its first contact, which may be the side of a taller neighbouring column, and an empty space is left beneath it. Every particle sticks somewhere, so the uptake is fixed by the supply: 200 particles per cycle, or 0.500 per column.

Thickness per cycle was taken from the rise of the mean surface height between cycles 400 and 2000. Density was found separately, by counting the particles in the slice between those two heights after growth had continued to cycle 2400 and the slice was buried.

| $q$ | Rise per cycle (sites) | Density |
|---|---:|---:|
| 0.0 | 1.071 | 0.467 |
| 0.5 | 0.918 | 0.545 |
| 0.9 | 0.680 | 0.735 |

In each row the product of rise and density is 0.500, the uptake. Each row is a single run; rise and density scatter by roughly half a per cent from run to run and shift by under 1% between rows of 100 and 1600 columns, so their third digit is not settled, while their product stays at 0.500. From the first row to the last the thickness per cycle falls by about 36%, and the number of particles per cycle has not changed. The one setting altered was the settling probability.

A control run reverses the roles. The loose packing rule $q=0$ is kept, but the supply is cut to 0.318 particles per column per cycle. The rise is then 0.674 sites per cycle, within about 1% of the 0.680 of the dense film, while the density is 0.471, close to that of the loose film. Two different causes, closer packing and lower uptake, thus produce nearly the same thickness per cycle. The steady slope of the thickness curve cannot tell them apart. In this model the first few cycles do differ: on the flat start almost no voids form, so each film first rises by about its own uptake, and the two curves, averaged over runs, cross only after some tens of cycles and then stay within about 2% of each other.

The model contains no surface chemistry and no temperature. It demonstrates that packing can control thickness at fixed uptake, and that $h=s/n$ survives a rough surface and internal voids when $h$ is taken from the mean surface height; while the surface is still roughening, its highest and lowest points can advance at somewhat different rates. It does not predict the density of alumina.

## When the density changes after burial

The proof assumed a settled interior. Suppose instead that each layer goes on densifying while later cycles are deposited. Let $n_a$ be the metal density of a layer that has experienced $a$ further cycles. Such a layer still holds $s$ atoms per area, so its thickness is $s/n_a$. After $N$ cycles the layers have ages $0,1,\ldots,N-1$, and

$$H(N)=\sum_{a=0}^{N-1}\frac{s}{n_a}.$$

After one more cycle the sum runs to $a=N$. Every term but the last cancels in the difference:

$$H(N+1)-H(N)=\frac{s}{n_N}.$$

The increment contains the density of the oldest layer, not that of the fresh surface. The reason is that all younger ages are represented both before and after the cycle; the net change is the addition of one layer of the greatest age. If $n_a$ levels off after a few cycles, the slope becomes $s/n$ with $n$ the final density, and the general statement holds. If densification continues throughout the run, the thickness curve bends although the uptake is constant. A bend is then no proof of changing surface chemistry either.

## How large are the neglected effects?

**Optical thickness.** Suppose the thickness is found from light reflected at normal incidence, with the same refractive index assumed for both films. Call the true index $m$. The film lies on a substrate of higher index, taken as 3.9 without absorption, so the reflections at its two faces undergo the same sign change. They oppose each other when the extra path $2mH$ is half a wavelength, giving a reflectance minimum at

$$\lambda=4mH.$$

The index depends on density. The Lorentz–Lorenz relation, a local-field model for an isotropic medium, reads

$$\frac{m^2-1}{m^2+2}=u,\qquad u=\frac{4\pi}{3}n\alpha,$$

where $\alpha$ is the polarizability volume per aluminium atom with its share of oxygen and hydrogen. Multiplying out gives $m^2-1=um^2+2u$, hence $m^2=(1+2u)/(1-u)$.

A rough index of 1.650 for the hot film gives $u=0.3647$ and $\alpha=0.00240$ nm³. The cool film has 0.25 more hydrogen atoms per aluminium, equivalent to 0.125 water molecules. With a rough polarizability volume of 0.00145 nm³ per molecule, its $\alpha$ is 0.00258 nm³. Then $u=0.327$ and $m=1.568$. The same relation with the same polarizability gives 1.327 for liquid water, near the known value of roughly 1.33. For alumina the relation is cruder: the hot film's $\alpha$ gives about 1.92 at the density of corundum (1.90 once the share of its hydrogen is removed), whose index is near 1.77, so it overstates how fast the index rises with density.

The cool film, 115.6 nm thick, has its minimum at $4\times1.568\times115.6=725$ nm. A numerical search of the full thin-film reflectance finds the minimum at 725.0 nm. On real silicon, whose index varies with wavelength, the minima of both films lie roughly 2% further to the red, which barely affects the ratio of the two readings. Read with the hot film's index, this wavelength gives

$$H_{\rm apparent}=\frac{725.0}{4\times1.650}=109.8\ \text{nm},$$

or 0.1098 nm per cycle. The apparent fall between the two processes is 12.2% instead of 16.6%; taking $m-1$ or $m^2-1$ proportional to $n\alpha$, which is a weaker density dependence, gives 13.0% or 13.7% if the ratio of the two polarizabilities is kept as above, and 12.9% or 13.4% if the water share is fitted to the index of water under each rule. A fixed index therefore hides part of the thinning here, because the less dense film is optically thinner than assumed.

**Thermal contraction.** The hot film is deposited at 200 °C and measured near 20 °C. For a rough linear expansion coefficient of $7\times10^{-6}$ per K, the volume strain is $3(7\times10^{-6})(180)=0.38\%$. Placing all of it in the thickness gives an upper bound for an isotropic elastic film held laterally by a rigid substrate. This is small beside 16.6%.

**Native oxide.** If 1 nm of oxide already on the substrate is counted as deposited film, the hot film's thickness is overstated by $1/96.4=1.04\%$. Dividing total thickness by cycle number passes this error on to $h$. The slope against cycle number removes it, since a constant offset cancels in the difference.

## The real process, and what to measure

For the trimethylaluminium and water process, a growth per cycle near 0.1 nm and a film density near 3 g/cm³ are rough typical figures, and the example lies in that regime. The assumption that the real process breaks most seriously is equal uptake. Hydroxyl groups on the surface provide reaction sites for the metal precursor, and their coverage falls as temperature rises. If this lowered the uptake by a rough 10%, the hot value would be $0.90\times3.5/36.30=0.0868$ nm, and the total fall 24.9% instead of 16.6%. In real alumina growth, therefore, densification and loss of uptake can act together. The opposite also occurs: near 100 °C the surface reactions may not complete at ordinary doses, so uptake, and even thickness per cycle, can rise on heating. The correct conclusion from a thinner cycle is that the cause is undetermined, not that densification explains all of it.

To determine the cause, measure $\Gamma$, the metal atoms per area, as well as $H$, for several cycle numbers. Ion backscattering or calibrated X-ray fluorescence can supply $\Gamma$ without using the film thickness, provided that the substrate's own signal can be separated from the film's; on silicon this needs care, since aluminium and silicon are close in mass and their backscattering signals partly overlap for films of this thickness. The slope of $\Gamma$ is $s$, the slope of $H$ is $h$, and for a settled interior their ratio is $n$; if layers go on densifying after burial, the ratio follows the density of the oldest layers, not the mean density of the film. In the example, unchanged density would require the uptake to drop from 3.5 to 2.92 Al/nm² per cycle, whereas pure densification leaves it at 3.5. An areal measurement with an error of a few per cent separates these two explanations. No improvement in the precision of the steady thickness slope alone can do so, because both give the same $h$.

The numerical output below lists the values for both films, the lattice runs and the estimated corrections.

## Calculated quantities

```
LATTICE MODEL (lengths in lattice sites)
settling probability 0.0: uptake 0.500 per column/cycle, rise 1.071 sites/cycle, density 0.467, rise*density 0.500
settling probability 0.5: uptake 0.500 per column/cycle, rise 0.918 sites/cycle, density 0.545, rise*density 0.500
settling probability 0.9: uptake 0.500 per column/cycle, rise 0.680 sites/cycle, density 0.735, rise*density 0.500
control, settling 0.0: uptake 0.318 per column/cycle, rise 0.674 sites/cycle, density 0.471
CORUNDUM CHECK
cell a 0.476 nm, c 1.299 nm; density 3.98 g/cm^3
Al density: cell 47.08, weighed 47.01 per nm^3
ALUMINA EXAMPLE
atomic masses Al 26.982, O 15.999, H 1.008 g/mol
uptake in both processes: 3.5 Al/nm^2 per cycle; cycles: 1000
cool: 100 deg C, mass density 2.7 g/cm^3, H/Al 0.30
cool: mass per mole Al 53.68 g/mol, Al density 30.29 per nm^3
cool: thickness per cycle 0.1156 nm, total 115.6 nm
cool: mass gain 31.20 ng/cm^2 per cycle
hot: 200 deg C, mass density 3.1 g/cm^3, H/Al 0.05
hot: mass per mole Al 51.43 g/mol, Al density 36.30 per nm^3
hot: thickness per cycle 0.0964 nm, total 96.4 nm
hot: mass gain 29.89 ng/cm^2 per cycle
thickness change: -16.6 %
mass-gain change: -4.2 %
log thickness ratio: -0.1810
  part from mass density: -0.1382
  part from composition: -0.0429
false hot uptake using cool density: 2.92 Al/nm^2
largest uptake rise that could be hidden: 19.8 %
hot thickness with 10 % more uptake: 0.1061 nm/cycle
NEGLECTED EFFECTS
hot thickness with 10 % less uptake: 0.0868 nm/cycle
  thickness change then: -24.9 %
water check: polarizability 1.45 cubic angstrom, index 1.327
refractive index: cool 1.568, hot 1.650
cool film reflectance minimum: 725.0 nm
cool thickness read with hot index: 0.1098 nm/cycle
  apparent change: -12.2 %
linear expansion coefficient: 7.0e-06 per K
thermal contraction bound, hot film: 0.38 %
native oxide 1.0 nm counted as film: 1.04 % of hot film
```
